# How CrO2(OH)2 volatilization from chromia responds to oxygen and steam

## Question

I have a chromia scale, Cr2O3, losing material in hot, wet, oxygen-containing gas. The volatile product is CrO2(OH)2. I want the factor by which its volatilization flux changes when the oxygen pressure is doubled and the steam pressure is tripled. The temperature and the gas-phase mass-transfer coefficient stay the same.

I balanced the reaction as

$$
\mathrm{Cr_2O_3(s)+\tfrac32\,O_2(g)+2\,H_2O(g)\rightarrow 2\,CrO_2(OH)_2(g)}
$$

and read the pressure dependence off the coefficients, which gave $2^{3/2}\times3^2\approx25$. But if I write the reaction for one molecule of product, all the coefficients are halved and I get a different number. The flux can't depend on how I write the equation, so where is my mistake? And when may I trust a simple power law here at all?

## Answer

Your reaction is balanced correctly. The mistake is that its equilibrium constant contains the square of the product pressure, while the flux is proportional to the first power.

### The equilibrium vapour pressure

Take one mole of product and let the unknown coefficients be $a$, $b$ and $c$:

$$
a\,\mathrm{Cr_2O_3}+b\,\mathrm{O_2}+c\,\mathrm{H_2O}\rightarrow \mathrm{CrO_2(OH)_2}.
$$

Chromium requires $2a=1$, so $a=\tfrac12$. Hydrogen requires $2c=2$, so $c=1$. The product contains four oxygen atoms, so $3a+2b+c=4$, or $\tfrac32+2b+1=4$, which gives $b=\tfrac34$.

Measure gas pressures relative to the standard pressure $p^\circ=1$ bar:

$$
o=\frac{p_{\mathrm{O_2}}}{p^\circ},\qquad
w=\frac{p_{\mathrm{H_2O}}}{p^\circ},\qquad
y=\frac{p_{\mathrm{CrO_2(OH)_2}}}{p^\circ}.
$$

For an ideal gas, the chemical potential of species $i$ is $\mu_i=\mu_i^\circ+RT\ln(p_i/p^\circ)$. The chromia is taken as pure, with unit activity, so its chemical potential is $\mu^\circ_{\mathrm{ox}}$. At equilibrium the reaction changes the Gibbs energy by nothing to first order in its extent:

$$
\mu_{\mathrm{prod}}-\tfrac12\mu_{\mathrm{ox}}-\tfrac34\mu_{\mathrm{O_2}}-\mu_{\mathrm{H_2O}}=0.
$$

Inserting the chemical potentials and collecting the standard parts into $\Delta G^\circ$, the standard reaction Gibbs energy per mole of product, gives

$$
\Delta G^\circ+RT\left(\ln y-\tfrac34\ln o-\ln w\right)=0.
$$

Divide by $RT$, move the standard term to the right and exponentiate:

$$
\frac{y}{o^{3/4}w}=e^{-\Delta G^\circ/RT}\equiv K,
\qquad\text{so}\qquad
y=K\,o^{3/4}w.
$$

Now repeat this with your equation. Every coefficient is doubled, so the standard Gibbs energy is $2\Delta G^\circ$ and the equilibrium constant is $e^{-2\Delta G^\circ/RT}=K^2$. The equilibrium condition is

$$
\frac{y^2}{o^{3/2}w^2}=K^2.
$$

The positive square root is again $y=K\,o^{3/4}w$. Your 25 is the factor by which $y^2$ changes.

### From vapour pressure to flux

Suppose that the surface reaction is fast enough to keep the vapour next to the oxide at equilibrium. The loss is then limited by transport through the gas. The mass-transfer coefficient $k$ is defined by

$$
J=k\,(c_{\mathrm{surface}}-c_{\mathrm{bulk}}),
$$

where $J$ is the molar flux of product leaving the surface and $c$ is its molar concentration. For an ideal gas $c=p^\circ y/(RT)$. If the incoming gas carries no product, $c_{\mathrm{bulk}}=0$. If the reaction also consumes too little oxygen and steam to change their pressures at the surface, their bulk values may be used in $y$, and

$$
J=\frac{k\,p^\circ}{RT}\,K\,o^{3/4}w.
$$

Label the initial and final states 1 and 2. At fixed temperature, $K$ and $RT$ cancel from the flux ratio, and $k$ cancels because it is held fixed:

$$
F\equiv\frac{J_2}{J_1}
=\left(\frac{o_2}{o_1}\right)^{3/4}\frac{w_2}{w_1}
=2^{3/4}\times3
=1.6818\times3
\approx5.05.
$$

**The flux rises by a factor of about 5.05.** Doubling the oxygen alone gives 1.68, and tripling the steam alone gives 3. Oxygen has the weaker effect per proportional change because only three quarters of an $\mathrm{O_2}$ molecule is needed for each product molecule.

Holding $k$ fixed is a real condition. A change of gas composition, total pressure or flow can alter it, and the flux ratio is then $F\,k_2/k_1$.

### A numerical case

Take the following round model parameters; the value of $\Delta G^\circ$ is chosen, not measured:

- $T=1200$ K, $\Delta G^\circ=100$ kJ/mol and $k=0.01$ m/s.
- Oxygen goes from 0.20 to 0.40 bar, and steam from 0.03 to 0.09 bar.
- Inert gas keeps the total pressure at 1 bar.

The equilibrium constant is

$$
K=\exp\left(-\frac{100\,000}{8.3145\times1200}\right)=4.438\times10^{-5}.
$$

The two relative vapour pressures are

$$
y_1=4.438\times10^{-5}\times0.20^{3/4}\times0.03=3.982\times10^{-7},
$$

$$
y_2=4.438\times10^{-5}\times0.40^{3/4}\times0.09=2.009\times10^{-6}.
$$

Since $p^\circ=1$ bar, these are also the pressures in bar. For the flux, $p^\circ$ must be entered as $10^5$ Pa:

$$
J_1=\frac{0.01\times10^5\times3.982\times10^{-7}}{8.3145\times1200}
=3.99\times10^{-8}\ \mathrm{mol\,m^{-2}\,s^{-1}}.
$$

The same calculation with $y_2$ gives $J_2=2.01\times10^{-7}\ \mathrm{mol\,m^{-2}\,s^{-1}}$. A different $\Delta G^\circ$ would change both fluxes but not their ratio, as long as the reaction depletes the oxygen and steam at the surface only negligibly.

The equilibrium law was also tested by minimizing the total Gibbs energy of a closed box of gas with excess oxide, without using the power law. The resulting pressures, listed in the numerical output, agree with $y_1$ and $y_2$ to the digits given here.

### Does the reaction deplete its own reactants?

Let $x$ be the actual relative vapour pressure at the surface, and keep $y=K\,o^{3/4}w$ for the value calculated from bulk pressures. In steady state, each mole of product leaving requires $\tfrac34$ mole of $\mathrm{O_2}$ and one mole of $\mathrm{H_2O}$ to arrive. As a simple model, give all three gases the same $k$ and neglect the net flow of gas normal to the surface (Stefan flow). The oxygen balance is then

$$
\frac{k p^\circ}{RT}(o-o_s)=\frac34\,\frac{k p^\circ}{RT}\,x,
\qquad\text{so}\qquad
o_s=o-\tfrac34x,
$$

where the subscript $s$ means at the surface. The steam balance has coefficient one, so $w_s=w-x$. Equilibrium applies to these surface pressures:

$$
x=K\left(o-\tfrac34x\right)^{3/4}(w-x)
=y\left(1-\frac{3x}{4o}\right)^{3/4}\left(1-\frac{x}{w}\right).
$$

For small depletion, use $(1-u)^{3/4}\approx1-\tfrac34u$ with $u=3x/(4o)$. The first bracket becomes $1-9x/(16o)$. Multiply the brackets, drop the term in $x^2$, and replace $x$ by $y$ in the small correction, which changes the result only at second order:

$$
x\approx y(1-\varepsilon),\qquad
\varepsilon=y\left(\frac{9}{16o}+\frac1w\right).
$$

The simple law therefore needs $\varepsilon\ll1$. In the numerical case,

$$
\varepsilon_1=3.982\times10^{-7}\left(\frac{9}{16\times0.20}+\frac1{0.03}\right)=1.44\times10^{-5},
$$

and the final gas gives $\varepsilon_2=2.51\times10^{-5}$. These are fractional reductions relative to the undepleted flux. The flux factor changes only by the relative amount $\varepsilon_2-\varepsilon_1\approx1.1\times10^{-5}$, which is why the numerical output shows 5.0453 with depletion and 5.0454 without it.

This estimate counts only the oxygen used in volatilization. Growth of the scale also takes up oxygen. That uptake can be neglected if it is small compared with $kp^\circ o/(RT)$, the greatest rate at which the gas can supply oxygen in this model. Otherwise it must be added to the oxygen balance.

### When depletion matters

To see the power law fail, set $\Delta G^\circ=0$, so that $K=1$, and keep the same bulk pressures. This is a deliberately strong model reaction, not a description of chromia. Solving the equation for $x$ gives $x_1=0.00680$ and $x_2=0.02928$, and the flux factor falls to 4.30. This figure belongs to the simple transport model: with vapour at the percent level, Stefan flow and unequal transfer coefficients would shift it, though not the trend.

The surface pressures show why. The steam left at the surface is $0.03-0.00680=0.0232$ initially and $0.09-0.02928=0.0607$ finally, a ratio of 2.62 instead of 3. The corresponding oxygen pressures are 0.1949 and 0.3780, which contribute $(0.3780/0.1949)^{3/4}=1.64$ instead of 1.68. Their product is 4.30, and most of the reduction comes from the steam.

The opposite limit of the same model is $K\to\infty$. Since $x$ cannot exceed the steam supply, the product $(o-\tfrac34x)^{3/4}(w-x)$ must tend to zero. Steam runs out first in both gases, because $w<\tfrac43o$. Hence $x\to w$, and the flux ratio tends to $w_2/w_1=3$. Every arriving steam molecule is then converted, and extra oxygen no longer helps. With so much vapour the neglect of Stefan flow becomes questionable, so this limit shows the trend and is not an accurate flux prediction.

### Other conditions that change the answer

**Product already in the gas.** Suppose that the bulk gas holds a fixed product pressure equal to a fraction $\beta<1$ of the initial equilibrium pressure $y_1$. The flux follows the pressure difference, so with negligible depletion

$$
\frac{J_2}{J_1}=\frac{Fy_1-\beta y_1}{y_1-\beta y_1}=\frac{F-\beta}{1-\beta}.
$$

For $\beta=0.2$ this is $(5.045-0.2)/0.8=6.06$. It exceeds $F$ because the background removes a larger share of the smaller initial driving force. If the background instead rose in proportion to the equilibrium pressure, the factor $1-\beta$ would cancel and the ratio would return to $F$.

**A slow surface reaction.** Suppose that the surface supplies vapour at the rate $J=k_s(c_{\mathrm{eq}}-c_{\mathrm{surface}})$, where $k_s$ is a surface rate coefficient and $c_{\mathrm{eq}}$ is the equilibrium concentration. With clean bulk gas, transport gives $c_{\mathrm{surface}}=J/k$. Substitution gives $J(1+k_s/k)=k_sc_{\mathrm{eq}}$, and division by $k_s$ leads to

$$
J=\frac{c_{\mathrm{eq}}}{1/k+1/k_s}.
$$

If $k_s$ does not depend on the gas pressures, the factor is still $F$, although the flux is smaller. If $k_s$ does depend on them, its own pressure dependence enters and the factor can differ from $F$.

**Other chromium vapours.** The result is for CrO2(OH)2, not for total chromium loss. For example, CrO3 forms by

$$
\mathrm{\tfrac12Cr_2O_3+\tfrac34O_2\rightarrow CrO_3},
$$

so under the same assumptions its flux rises by $2^{3/4}$ and does not respond to steam. If CrO3 carries a fraction $\phi$ of the initial chromium flux and CrO2(OH)2 carries the rest, the total changes by

$$
(1-\phi)\,3\times2^{3/4}+\phi\,2^{3/4}
=2^{3/4}(3-2\phi).
$$

This equals $F$ at $\phi=0$ and $2^{3/4}$ at $\phi=1$.

### What it means for the scale

Each mole of product removes half a mole of Cr2O3. If $V$ is the molar volume of the oxide, the surface recedes at the speed $v=JV/2$, which rises by the same factor $F$ if CrO2(OH)2 is the only significant chromium vapour.

The net thickness $L$ also depends on growth. If growth is controlled by diffusion through the scale, with rate $g/L$, then

$$
\frac{dL}{dt}=\frac{g}{L}-v.
$$

Growth and loss balance when $g/L=v$, so the limiting thickness is $L_\infty=g/v$. If the growth constant $g$ is unaffected by the gas change, $L_\infty$ falls to $1/5.05\approx0.20$ of its former value. A small departure $\delta$ from $L_\infty$ obeys $d\delta/dt=-(g/L_\infty^2)\,\delta=-(v^2/g)\,\delta$, so the limit is approached on the time scale $g/v^2$, which can be long. Once it is reached, growth must match the larger loss, and the metal beneath is consumed faster by the factor $F$. The scale does not disappear in this model, but the model assumes an intact scale and an unlimited supply of chromium from below. On a real alloy, faster loss depletes chromium at the metal surface and can end the protection altogether (breakaway oxidation), and the scale may also spall.

## Computed results

```
temperature: 1200 K
model reaction Gibbs energy: 100 kJ/mol
transfer coefficient: 0.01 m/s
O2 pressure, start and end: 0.20, 0.40 bar
H2O pressure, start and end: 0.03, 0.09 bar
coefficients Cr2O3, O2, H2O, CrO2(OH)2: [-1/2, -3/4, -1, 1]
equilibrium constant K: 4.4381e-05 (dimensionless)
vapour pressure, start, power law: 3.9819e-07 bar
vapour pressure, end, power law: 2.0090e-06 bar
vapour pressure, start, Gibbs minimum: 3.9819e-07 bar
vapour pressure, end, Gibbs minimum: 2.0090e-06 bar
flux, start: 3.9909e-08 mol m^-2 s^-1
flux, end: 2.0135e-07 mol m^-2 s^-1
factor from oxygen alone: 1.6818 (dimensionless)
factor from steam alone: 3.0000 (dimensionless)
combined factor, formula: 5.0454 (dimensionless)
combined factor, Gibbs minimum: 5.0453 (dimensionless)
combined factor, flux with depletion: 5.0453 (dimensionless)
wrong factor if square root is forgotten: 25.46 (dimensionless)
relative depletion correction, start: 1.44e-05 (dimensionless)
relative depletion correction, end: 2.51e-05 (dimensionless)
background fraction of initial vapour pressure: 0.2
flux factor with that background: 6.0567 (dimensionless)
strong reaction, K = 1, flux factor: 4.3028 (dimensionless)
strong reaction, surface vapour, start: 0.00680 bar
strong reaction, surface vapour, end: 0.02928 bar
```
